# Why an InGaN interlayer helps one Ga-polar tunnel junction and hinders its reverse: verification in Python

```python
"""Polarization of an InGaN interlayer in a Ga-polar GaN tunnel junction.
Result under test: with z up along +c, the layer has excess polarization dP > 0,
so its own field points down. Counted from n towards p its total field is
    F = (D0 + s*dP)/eps_i,  s=+1 for n above p, s=-1 for p above n,
where D0 is the depletion charge per area, fixed by the potential balance.
This formula assumes that the interlayer holds no mobile carriers.
The interband transmission in uniform field F is exp(-S),
    S = pi*sqrt(2m)*Eg**1.5/(4*hbar*q*F).
Internal units: nm, eV, V, elementary charge. Material values are rough.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.interpolate import CubicSpline
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit

q = sc.e
eps0 = sc.epsilon_0 / q * 1e-9                 # e/(V nm)
hb2m = sc.hbar**2 / (2 * sc.m_e) / q * 1e18    # eV nm^2
temperature = 300.0
kT = sc.k * temperature / q
to_e = 1e-18 / q                               # C/m^2 -> e/nm^2
hartree = sc.physical_constants["Hartree energy in eV"][0]
bohr = sc.physical_constants["Bohr radius"][0] * 1e9

# Rough typical inputs
x_in, d_layer = 0.30, 5.5
ND, NA = 0.10, 0.05                            # nm^-3
m_e, m_h, E_acc = 0.20, 1.5, 0.17
gap_g = 3.43


def mix(gan, inn, x):
    return (1 - x) * gan + x * inn


gap_i = mix(gap_g, 0.65, x_in) - 1.4 * x_in * (1 - x_in)
off_c = 0.7 * (gap_g - gap_i)
off_v = gap_g - gap_i - off_c
eps_g = 10.4 * eps0
eps_i = mix(10.4, 15.0, x_in) * eps0


def strain(x, relaxed=0.0):
    a = mix(0.3189, 0.3545, x)
    return (0.3189 / a - 1) * (1 - relaxed)


def excess_polarization(x, relaxed=0.0):
    """Zincblende-reference parameter set, C/m^2."""
    e1 = strain(x, relaxed)
    ratio = mix(106, 92, x) / mix(398, 224, x)
    piezo = 2 * e1 * (mix(-0.49, -0.57, x) - mix(0.73, 0.97, x) * ratio)
    return piezo + x * (-0.042 + 0.034), piezo


def excess_polarization_hex(x):
    """Hexagonal-reference set with improper in-plane constant, C/m^2."""
    e1 = strain(x)
    e3 = -2 * mix(106, 92, x) / mix(398, 224, x) * e1
    spont = mix(1.312, 1.026, x)
    e31 = mix(-0.551, -0.604, x) - spont
    return spont - 1.312 + 2 * e31 * e1 + mix(1.020, 1.238, x) * e3


dP_SI, piezo_SI = excess_polarization(x_in)
dP_hex = excess_polarization_hex(x_in)
dP = dP_SI * to_e

# Elastic minimum found numerically, then the polarization from its tensor form
e1 = strain(x_in)
C13, C33 = mix(106, 92, x_in), mix(398, 224, x_in)
e3 = minimize_scalar(lambda e: 2 * C13 * e1 * e + 0.5 * C33 * e * e).x
piezo_direct = 2 * mix(-0.49, -0.57, x_in) * e1 + mix(0.73, 0.97, x_in) * e3
assert abs(piezo_direct / piezo_SI - 1) < 1e-4
for x in np.linspace(0.05, 0.40, 8):
    assert excess_polarization(x)[0] > 0 and excess_polarization_hex(x) > 0
assert abs(dP_hex / dP_SI - 1) < 0.25          # spread of parameter sets

# Fermi-Dirac integral of order 1/2, normalized to exp(eta) at low density
eta_grid = np.arange(-170, 90.1, 0.5)
t = np.arange(0, 14, 0.02)
fd = (2 * t**2 * expit(eta_grid[:, None] - t**2)).sum(1) * 0.02
log_fd = CubicSpline(eta_grid, np.log(fd * 2 / np.sqrt(np.pi)))
log_fd_slope = log_fd.derivative()
Nc = 2 * (m_e * kT / (4 * np.pi * hb2m))**1.5
Nv = 2 * (m_h * kT / (4 * np.pi * hb2m))**1.5


def charge(phi, ec0, gap, donors, acceptors, free=1.0):
    """Charge density and its derivative; Fermi level is zero.
    free = 0 removes the mobile carriers."""
    en = np.clip((phi - ec0) / kT, -170, 90)
    ep = np.clip((ec0 - gap - phi) / kT, -170, 90)
    n = free * Nc * np.exp(log_fd(en))
    p = free * Nv * np.exp(log_fd(ep))
    f = expit(-(ec0 - gap - phi + E_acc) / kT - np.log(4))
    rho = p - n + donors - acceptors * f
    slope = -(p * log_fd_slope(ep) + n * log_fd_slope(en)
              + acceptors * f * (1 - f)) / kT
    return rho, slope


def bulk(scale=1.0):
    pn = brentq(lambda v: charge(v, 0, gap_g, ND * scale, 0)[0], -1.5, 1.0)
    pp = brentq(lambda v: charge(v, 0, gap_g, 0, NA * scale)[0], -4.0, -1.5)
    return pn, pp


h, n_side = 0.05, 600


def junction(n_above, d, pol, scale=1.0, layer_carriers=True):
    """Equilibrium Poisson solution; arrays run upwards along +c."""
    nl = int(round(d / h))
    region = np.r_[np.zeros(n_side), np.ones(nl), 2 * np.ones(n_side)]
    inside = region == 1
    n_cell = region == (2 if n_above else 0)
    p_cell = region == (0 if n_above else 2)
    ec0 = np.where(inside, -off_c, 0.0)
    gap = np.where(inside, gap_i, gap_g)
    C = np.where(inside, eps_i, eps_g) / h
    P = np.where(inside, pol, 0.0)
    free = np.where(inside, float(layer_carriers), 1.0)
    don, acc = ND * scale * n_cell, NA * scale * p_cell
    pn, pp = bulk(scale)
    low, high = (pp, pn) if n_above else (pn, pp)
    z = h * np.arange(len(region) + 1)
    mid = z[-1] / 2
    phi = np.interp(z, [mid - 6, mid + 6], [low, high])

    def residual(v):
        w = v[1:-1]
        rl, sl = charge(w, ec0[:-1], gap[:-1], don[:-1], acc[:-1], free[:-1])
        rr, sr = charge(w, ec0[1:], gap[1:], don[1:], acc[1:], free[1:])
        flux = C * np.diff(v) - P
        return np.diff(flux) + h * (rl + rr) / 2, h * (sl + sr) / 2

    converged = False
    for _ in range(400):
        r, s = residual(phi)
        band = np.zeros((3, len(r)))
        band[0, 1:] = C[1:-1]
        band[1] = -(C[1:] + C[:-1]) + s
        band[2, :-1] = C[1:-1]
        step = -solve_banded((1, 1), band, r)
        size = np.max(np.abs(step))
        if size < 1e-8:
            converged = True
            break
        frac, start = min(1.0, 1.0 / size), abs(r @ step)
        while frac > 1e-6:
            trial = phi.copy()
            trial[1:-1] += frac * step
            if abs(residual(trial)[0] @ step) <= 0.9 * start or size < 1e-5:
                break
            frac /= 2
        phi = trial
    assert converged
    field_z = -np.diff(phi) / h
    towards_p = -field_z if n_above else field_z
    centre = (phi[1:] + phi[:-1]) / 2
    ec = ec0 - centre
    ev = ec - gap
    energy = (-pn - gap_g - pp) / 2            # middle of the band overlap
    kappa = np.sqrt(np.clip((energy - ev) * (ec - energy), 0, None)
                    / gap * m_e / hb2m)
    elec = free * Nc * np.exp(log_fd(np.clip(-ec / kT, -170, 90)))
    return dict(F=towards_p[n_side + nl // 2], peak=towards_p.max(),
                S=2 * h * kappa.sum(), S_in=2 * h * kappa[inside].sum(),
                drop=h * towards_p[inside].sum(), E=energy,
                depth=-ec[inside].min() if nl else 0.0,
                sheet=h * elec[inside].sum())


def depletion(V, d, signed_pol):
    """Depletion charge D0 and layer field towards p."""
    a = (1 / ND + 1 / NA) / (2 * eps_g)
    b = d / eps_i
    c = V - signed_pol * b
    D0 = (-b + np.sqrt(b * b + 4 * a * c)) / (2 * a)
    return D0, (D0 + signed_pol) / eps_i


phi_n, phi_p = bulk()
Vbi = phi_n - phi_p
assert -phi_n < -gap_g - phi_p                 # bands overlap at zero bias

setups = {1: (True, dP), 0: (True, 0.0), -1: (False, dP)}
formula = {s: depletion(Vbi, d_layer, s * dP) for s in setups}
empty = {s: junction(o, d_layer, p, layer_carriers=False)
         for s, (o, p) in setups.items()}
full = {s: junction(o, d_layer, p) for s, (o, p) in setups.items()}
plain = junction(True, 0.0, 0.0)
up, control, down = full[1], full[0], full[-1]
# Carrier tails in GaN and partial ionization take a few tenths of a volt
for s in setups:
    assert abs(formula[s][1] - empty[s]["F"]) < 0.06
# The order of fields and exponents holds without and with layer carriers
for case in (empty, full):
    assert case[1]["F"] > case[0]["F"] > case[-1]["F"]
    assert case[1]["S"] < case[0]["S"] < case[-1]["S"]
    assert case[1]["S"] < plain["S"] < case[-1]["S"]
assert up["F"] < empty[1]["F"]                 # corner electrons screen

# Doping at which the net layer field vanishes for p above n
scale0 = brentq(lambda g: junction(False, d_layer, dP, g)["F"],
                0.3, 1.5, xtol=0.003)
Neff = 1 / (1 / ND + 1 / NA)
vn, vp = bulk(scale0)
N_numeric = scale0 * Neff
N_formula = dP**2 / (2 * eps_g * (vn - vp))
assert abs(N_numeric / N_formula - 1) < 0.12   # same carrier-tail error
light = junction(False, d_layer, dP, 0.4)
assert light["F"] < 0

scan = {d: junction(True, d, dP)["S"] for d in (2.0, 4.0, 8.0, 12.0)}
assert scan[2.0] > up["S"] and scan[12.0] > up["S"]


def uniform_exponent(F, gap=gap_i, mass=m_e):
    return np.pi * np.sqrt(mass / hb2m) * gap**1.5 / (4 * F)


S_uniform = uniform_exponent(up["F"])
assert abs(S_uniform / up["S_in"] - 1) < 0.10  # residual field variation

# Two-band Schroedinger equation in a field, in atomic units
F_au = up["F"] * bohr / hartree
delta = gap_i / hartree / 2
vel = np.sqrt(delta / m_e)
K = 60 * np.sqrt(F_au / vel)
sx, sz = np.array([[0, 1], [1, 0]]), np.diag([1, -1])


def ham(k):
    return vel * k * sx + delta * sz


start = np.linalg.eigh(ham(-K))[1][:, 0].astype(complex)
sol = solve_ivp(lambda k, c: -1j * (ham(k) @ c) / F_au, (-K, K), start,
                method="DOP853", rtol=1e-10, atol=1e-12)
P_direct = abs(np.linalg.eigh(ham(K))[1][:, 1] @ sol.y[:, -1])**2
assert abs(P_direct / np.exp(-S_uniform) - 1) < 0.02

# Sizes of neglected or uncertain effects
relaxed = junction(True, d_layer, excess_polarization(x_in, 0.3)[0] * to_e)
other = junction(True, d_layer, dP_hex * to_e)
level = 2.338107 * (hb2m / m_e * up["F"]**2)**(1 / 3)
burgers, nu = 0.3189, 0.2
pref = burgers * (1 - nu / 4) / (4 * np.pi * abs(e1) * (1 + nu))
h_crit = brentq(lambda y: y - pref * (np.log(y / burgers) + 1), 0.4, 50)
S_hot = uniform_exponent(up["F"], gap_i - 0.0005 * 100)


def show(label, value, unit="", digits=3):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


names = {1: "n above p", 0: "dP = 0", -1: "p above n"}
show("In fraction", x_in, "", 2)
show("Layer thickness", d_layer, "nm", 1)
print(f"Donors, acceptors: {ND*1e21:.1e}, {NA*1e21:.1e} cm^-3")
show("Temperature", temperature, "K", 0)
show("GaN gap", gap_g, "eV", 2)
show("InGaN gap", gap_i, "eV", 2)
print(f"Offsets conduction, valence: {off_c:.2f}, {off_v:.2f} eV")
print(f"Rel. permittivity GaN, InGaN: {eps_g/eps0:.1f}, {eps_i/eps0:.1f}")
print(f"Masses electron/tunnel, hole: {m_e:.2f}, {m_h:.2f} m0")
show("Acceptor level above valence edge", E_acc, "eV", 2)
print(f"Strain in-plane, vertical: {100*e1:.2f}, {100*e3:.2f} %")
show("Piezoelectric polarization along +c", piezo_SI * 100, "uC/cm2", 2)
show("Excess polarization dP along +c", dP_SI * 100, "uC/cm2", 2)
show("dP, hexagonal reference set", dP_hex * 100, "uC/cm2", 2)
show("Layer's own field along +c", -10 * dP / eps_i, "MV/cm", 2)
show("Fermi level above n-GaN conduction edge", phi_n, "eV")
show("Fermi level above p-GaN valence edge", gap_g + phi_p, "eV")
show("Built-in potential", Vbi, "V", 2)
show("Tunnelling energy from Fermi level", up["E"], "eV")
print("Mid-layer field, n towards p, MV/cm"
      " (formula; Poisson, empty layer; with layer carriers):")
for s, name in names.items():
    print(f"  {name}: {10*formula[s][1]:.2f}; {10*empty[s]['F']:.2f}; "
          f"{10*full[s]['F']:.2f}")
print("Depletion charge D0; total GaN depletion width (formula):")
for s, name in names.items():
    D0 = formula[s][0]
    print(f"  {name}: {D0/to_e*100:.2f} uC/cm2; {D0/Neff:.2f} nm")
show("Plain GaN peak field (Poisson, cell mean)", 10 * plain["peak"], "MV/cm", 2)
print("Exponent S, empty layer; S with layer carriers; exp(-S) of latter:")
for s, name in names.items():
    print(f"  {name}: {empty[s]['S']:.2f}; {full[s]['S']:.2f}; "
          f"{np.exp(-full[s]['S']):.1e}")
print(f"Plain GaN S; exp(-S): {plain['S']:.2f}; {np.exp(-plain['S']):.1e}")
print("Below, Poisson values include layer carriers unless stated")
print(f"S inside layer, Poisson; formula: {up['S_in']:.2f}; {S_uniform:.2f}")
print(f"Two-band P direct; formula: {P_direct:.3e}; {np.exp(-S_uniform):.3e}")
print("S for n above p at 2, 4, 8, 12 nm: "
      + ", ".join(f"{v:.2f}" for v in scan.values()))
show("Thickness d* for zero depletion", eps_i * Vbi / dP, "nm", 2)
print(f"Reversal Neff, Poisson; formula: {N_numeric*1e21:.2e}; "
      f"{N_formula*1e21:.2e} cm^-3")
print(f"Example Neff: {Neff*1e21:.2e} cm^-3")
show("p above n field at 0.4 x doping", 10 * light["F"], "MV/cm", 2)
F1, F2 = (10 * depletion(Vbi + 1, d_layer, s * dP)[1] for s in (1, -1))
print(f"Formula field at 1 V reverse, n above p; p above n: "
      f"{F1:.2f}; {F2:.2f} MV/cm")
show("S with 30% strain relaxation", relaxed["S"], "", 2)
show("S with hexagonal reference dP", other["S"], "", 2)
show("S with tunnel mass 0.30 m0", up["S"] * np.sqrt(0.30 / m_e), "", 2)
show("Layer S at 400 K, gap -0.5 meV/K, same field", S_hot, "", 2)
show("Rough equilibrium critical thickness, uncapped layer", h_crit, "nm", 1)
show("Layer voltage drop, n above p", up["drop"], "V", 2)
show("InGaN depth below Fermi level, corner cell centre", up["depth"], "eV", 2)
show("Hard-wall confinement energy at mid-layer field", level, "eV", 2)
print(f"Semiclassical electron sheet in layer: {up['sheet']*1e14:.1e} cm^-2")
print("success")
```

Running it gives:

```
In fraction: 0.30
Layer thickness: 5.5 nm
Donors, acceptors: 1.0e+20, 5.0e+19 cm^-3
Temperature: 300 K
GaN gap: 3.43 eV
InGaN gap: 2.30 eV
Offsets conduction, valence: 0.79, 0.34 eV
Rel. permittivity GaN, InGaN: 10.4, 11.8
Masses electron/tunnel, hole: 0.20, 1.50 m0
Acceptor level above valence edge: 0.17 eV
Strain in-plane, vertical: -3.24, 1.91 %
Piezoelectric polarization along +c: 4.86 uC/cm2
Excess polarization dP along +c: 4.62 uC/cm2
dP, hexagonal reference set: 5.11 uC/cm2
Layer's own field along +c: -4.43 MV/cm
Fermi level above n-GaN conduction edge: 0.391 eV
Fermi level above p-GaN valence edge: 0.102 eV
Built-in potential: 3.72 V
Tunnelling energy from Fermi level: -0.247 eV
Mid-layer field, n towards p, MV/cm (formula; Poisson, empty layer; with layer carriers):
  n above p: 6.16; 5.89; 5.46
  dP = 0: 3.82; 3.63; 3.48
  p above n: 0.95; 0.79; 0.79
Depletion charge D0; total GaN depletion width (formula):
  n above p: 1.80 uC/cm2; 3.38 nm
  dP = 0: 3.99 uC/cm2; 7.47 nm
  p above n: 5.61 uC/cm2; 10.50 nm
Plain GaN peak field (Poisson, cell mean): 6.31 MV/cm
Exponent S, empty layer; S with layer carriers; exp(-S) of latter:
  n above p: 11.96; 14.07; 7.7e-07
  dP = 0: 26.19; 27.74; 9.0e-13
  p above n: 39.46; 39.52; 6.8e-18
Plain GaN S; exp(-S): 27.44; 1.2e-12
Below, Poisson values include layer carriers unless stated
S inside layer, Poisson; formula: 11.50; 11.50
Two-band P direct; formula: 1.010e-05; 1.012e-05
S for n above p at 2, 4, 8, 12 nm: 20.41, 15.39, 17.67, 25.73
Thickness d* for zero depletion: 8.39 nm
Reversal Neff, Poisson; formula: 2.13e+19; 2.00e+19 cm^-3
Example Neff: 3.33e+19 cm^-3
p above n field at 0.4 x doping: -0.72 MV/cm
Formula field at 1 V reverse, n above p; p above n: 7.12; 1.50 MV/cm
S with 30% strain relaxation: 17.73
S with hexagonal reference dP: 13.30
S with tunnel mass 0.30 m0: 17.23
Layer S at 400 K, gap -0.5 meV/K, same field: 11.13
Rough equilibrium critical thickness, uncapped layer: 1.6 nm
Layer voltage drop, n above p: 3.07 V
InGaN depth below Fermi level, corner cell centre: 0.71 eV
Hard-wall confinement energy at mid-layer field: 0.90 eV
Semiclassical electron sheet in layer: 1.2e+13 cm^-2
success
```
